\section*{Frequency-box errors in the Bethe-Salpeter equation and their cure}

\section{How large must the frequency box be?}

A lattice susceptibility built on a local two-particle vertex requires a decision before anything is run: how many fermionic frequencies of that vertex to compute and store. With $N$ positive and $N$ negative frequencies the vertex has $4N^2$ elements and its inversion costs of order $N^3$ operations. If the answer converges only as $1/N$, each further digit costs a factor of a hundred in storage.

The standard calculation does converge only as $1/N$. In the spin example below, $N=16$ gives an error of $5.4\%$ of the converged ladder value. The same vertex data, used differently, leave less than $0.01\%$. To see how, one must locate the error. Rewriting the equation with the full vertex $F$ locates it, but does not by itself remove it.

\section{Conventions and the standard scheme}

I treat the static response of the half-filled Hubbard model, with $k_B=\hbar=1$, $\beta=1/T$, and energies in units of the hopping $t$. Frequencies are $\nu=(2n+1)\pi T$, and $g(\tau)=-\langle \mathcal T c(\tau)c^\dagger(0)\rangle$ is the local propagator. A field $h$ enters as $-h(n_\uparrow+s\,n_\downarrow)$, with $s=+1$ for charge and $s=-1$ for spin. Let
\begin{equation}
K_{\uparrow\sigma}^{\nu\nu'}=\int_0^\beta\! d^4\tau\,e^{i\nu(\tau_1-\tau_2)+i\nu'(\tau_3-\tau_4)}
\langle \mathcal T c_\uparrow(\tau_1)c_\uparrow^\dagger(\tau_2)c_\sigma(\tau_3)c_\sigma^\dagger(\tau_4)\rangle_{\rm c},
\end{equation}
where ``c'' means that the product of the averages of the first and last pairs is subtracted. Define $X=T^3(K_{\uparrow\uparrow}+sK_{\uparrow\downarrow})$. Since $T\sum_{\nu'}e^{i\nu'(\tau_3-\tau_4)}$ sets $\tau_3=\tau_4$, where $cc^\dagger=1-n$, the sum over $\nu'$ is a field response:
\begin{equation}
\sum_{\nu'}X^{\nu\nu'}=T\frac{dg_\nu}{dh},\qquad
\sum_{\nu\nu'}X^{\nu\nu'}=\chi_{\rm loc}=\frac{d\langle n_\uparrow\rangle}{dh}.
\label{resp}
\end{equation}
Without interaction, Wick's theorem leaves $K=-\beta^2g^2\delta_{\nu\nu'}$, so the bubble is the diagonal matrix $X_0=-Tg^2$. The full vertex $F$ and irreducible vertex $\Gamma$ are defined by
\begin{equation}
X=X_0+X_0FX_0,\qquad X^{-1}=X_0^{-1}-\Gamma .
\end{equation}
To first order in $U$, $F=w$ with $w=-sU$: repulsion weakens the charge response and strengthens the spin response.

The ladder approximation keeps $\Gamma$ local and replaces the bubble by $X_{0q}=-T\langle G_kG_{k+q}\rangle_k$:
\begin{equation}
X_q^{-1}=X_{0q}^{-1}-\Gamma,\qquad \chi_q=\sum_{\nu\nu'}X_q^{\nu\nu'} .
\end{equation}
The standard scheme restricts $X$ to the box, inverts it to get $\Gamma$, inverts again to get $X_q$, and sums. It makes two errors: the inverse of a block is not the block of the inverse, and the final sum is cut. Estimating them separately hides how they combine.

\section{Eliminating the irreducible vertex}

From the definitions, $F=\Gamma+\Gamma X_0F$ and likewise $F_q=\Gamma+\Gamma X_{0q}F_q$. With $D=X_{0q}-X_0$ the second equation reads $(1-\Gamma X_0)F_q=\Gamma+\Gamma DF_q$. Multiplying by $(1-\Gamma X_0)^{-1}$ and using $(1-\Gamma X_0)^{-1}\Gamma=F$ gives
\begin{equation}
F_q=F+FDF_q .
\end{equation}
Define $M=D+DF_qD=(1-DF)^{-1}D$. Iterating the equation for $F_q$ from either side gives $DF_q=MF$, $F_qD=FM$ and $F_q=F+FMF$. Therefore
\begin{align}
X_q&=(X_0+D)+(X_0+D)F_q(X_0+D)\nonumber\\
&=X_0+X_0FX_0+X_0FMFX_0+X_0FM+MFX_0+M\nonumber\\
&=X+(1+X_0F)\,M\,(1+FX_0).
\label{matrixdual}
\end{align}
Summing over both frequencies yields the dual form
\begin{equation}
\chi_q=\chi_{\rm loc}+\lambda^{T}(1-DF)^{-1}D\,\lambda,
\label{dual}
\end{equation}
\begin{equation}
\lambda_\nu=1+\sum_{\nu'}F^{\nu\nu'}X_0^{\nu'}=\frac{T}{X_0^\nu}\frac{dg_\nu}{dh}.
\label{lam}
\end{equation}
The last equality is (\ref{resp}) divided by the bubble. Here $\lambda$ is the amplitude with which a static field couples to an electron, including local screening or enhancement. No inverse of $X$ appears. Obtaining $F$ requires division by the diagonal bubble only.

Now restrict everything to the box. The block of $X$ is $X_0+X_0FX_0$ with the corresponding block of the exact $F$, because $X_0$ is diagonal. The derivation of (\ref{matrixdual}) then holds unchanged inside the box. Wherever the block of $X$ can be inverted, the standard scheme is identical to
\begin{equation}
\chi_{q,N}=\chi_{{\rm loc},N}+\lambda_N^T M_N\lambda_N ,
\label{boxed}
\end{equation}
with $\chi_{{\rm loc},N}$ and $\lambda_N$ summed inside the box. Direct inversion confirms this: both routes give $0.72949542/t$ in the spin example at $N=16$. Changing the form of the equation has changed nothing yet; what matters is how the two boxed sums are completed.

\section{A local vertex with known tails}

To follow the tails explicitly, take the half-filled atom, $H=U(n_\uparrow-\frac12)(n_\downarrow-\frac12)$. Let $u=U/2$, $y=\nu^2+u^2$, $\theta=\tanh(\beta u/2)$; a prime denotes the value at $\nu'$. For fixed $n_\downarrow=1,0$ the up electron is free, with $g_{1,0}=1/(i\nu\mp u)$. Averaging with weights $\frac12$ gives $g=-i\nu/y$ and $X_0=T\nu^2/y^2$.

\paragraph{Field response.} The field shifts $i\nu$ by $h$ and changes the probability $p_1$ of $n_\downarrow=1$. Since $\langle n_\uparrow n_\downarrow\rangle=(1-\theta)/4$, the covariance of the occupations is $-\theta/4$, so $dp_1/dh=\beta(s-\theta)/4$. With $g_1-g_0=-2u/y$,
\begin{equation}
\frac{dg}{dh}=\frac{\nu^2-u^2}{y^2}+\frac{\beta u(\theta-s)}{2y},\qquad
\chi_{\rm loc}=\frac{\beta}{4}(1-s\theta).
\label{dg}
\end{equation}

\paragraph{Equal spins.} Wick's theorem at fixed $n_\downarrow$, followed by the average, gives
\begin{equation}
K_{\uparrow\uparrow}=\beta^2\left[\frac{u^2}{yy'}+\delta_{\nu\nu'}\frac{\nu^2-u^2}{y^2}\right].
\end{equation}
The first term is the covariance $\frac14(g_1-g_0)(g_1'-g_0')$, the second is $-\frac12(g_1^2+g_0^2)$.

\paragraph{Opposite spins.} Let $A=c_\uparrow(n_\downarrow-\frac12)$. Then $\partial_\tau c_\uparrow=-UA$ and $\partial_\tau A=-(U/4)c_\uparrow$. Let $C$ and $B$ be the unsubtracted four-point transforms with $c_\uparrow$ and $A$ at $\tau_1$. Integration by parts gives
\begin{equation}
-i\nu C=-UB-\beta^2g',\qquad -i\nu B=-\tfrac U4C+R,
\end{equation}
where $R$ collects the equal-time terms of $A$. Eliminating $B$ and subtracting $\beta^2gg'$ leaves $K_{\uparrow\downarrow}=UR/y$. The anticommutators $\{A,c_\uparrow^\dagger\}=n_\downarrow-\frac12$, $\{A,c_\downarrow\}=-c_\uparrow c_\downarrow$ and $\{A,c_\downarrow^\dagger\}=c_\uparrow c_\downarrow^\dagger$ split $R$ into three parts.

The first part is the response of $g'$ to a field on its own spin, which is (\ref{dg}) with $s=0$: $R_1=-\beta[(\nu'^2-u^2)/y'^2+\beta u\theta/(2y')]$. The pair operator $c_\uparrow c_\downarrow$ in $R_2$ (its minus sign is cancelled by moving $c_\downarrow$ past $c_\uparrow^\dagger$) and the spin-flip operator $c_\uparrow c_\downarrow^\dagger$ in $R_3$ commute with $H$. Their time derivatives therefore contain only equal-time terms. Using $[c_\uparrow c_\downarrow,c_\uparrow^\dagger]=-c_\downarrow$, $[c_\uparrow c_\downarrow,c_\downarrow^\dagger]=c_\uparrow$, $[c_\uparrow c_\downarrow^\dagger,c_\uparrow^\dagger]=-c_\downarrow^\dagger$ and $[c_\uparrow c_\downarrow^\dagger,c_\downarrow]=c_\uparrow$,
\begin{equation}
R_2=-\beta\frac{g+g'}{i(\nu+\nu')},\qquad R_3=-\beta\frac{g-g'}{i(\nu-\nu')},
\end{equation}
whose sum is $2\beta u^2/(yy')$.

At $\nu'=\nu$ the equation for $R_3$ reads $0=0$, and the static response is needed. Spin rotation turns the spin flip into $n_\uparrow-n_\downarrow$, so $R_3=-\beta\,dg/dh$ with $s=-1$. At $\nu'=-\nu$, exchanging $c_\downarrow$ and $c_\downarrow^\dagger$ maps the pair operator to a spin flip and the charge to a spin, so $R_2=-\beta\,dg/dh$ with $s=+1$. Relative to the continuous limits of the quotients, these values add $-\beta^2u(1+\theta)/(2y)$ and $+\beta^2u(1-\theta)/(2y)$.

Collecting terms, with $a=1+\beta u(\theta-s)/2$,
\begin{align}
X={}&X_0\delta_{\nu\nu'}+X_0\bar FX_0'-\frac{Tu^2}{y^2}\big[(1+s+s\theta)\delta_{\nu\nu'}-s(1-\theta)\delta_{\nu,-\nu'}\big],\label{X}\\
\bar F={}&w\frac{yy'}{\nu^2\nu'^2}\Big[a-2u^2\Big(\frac1y+\frac1{y'}\Big)\Big].
\end{align}
Direct time integration at four frequency pairs per channel, including $\nu'=\pm\nu$, reproduces these formulas to rounding.

\section{The missing tail}

Equations (\ref{lam}) and (\ref{dg}) give $\lambda=(y/\nu^2)(a-2u^2/y)$. Inserting $y'/\nu'^2=1+u^2/\nu'^2$ into $\bar F$ gives, without approximation,
\begin{equation}
\bar F^{\nu\nu'}=w\lambda_\nu+\frac{wu^2}{\nu'^2}\Big(\lambda_\nu-\frac{2y}{\nu^2}\Big).
\label{tail}
\end{equation}
A very fast electron $\nu'$ thus sees the slow one through a single bare interaction, dressed by the static response on the slow side. For an impurity with a bath, the diagrammatic reason is that $\nu'$ must enter and leave at the same interaction point, as otherwise an internal propagator carries the large frequency and suppresses the term. The size of the remainder is established here for the atom only.

Let $t_N=\sum_{\rm out}X_0$ be the bubble outside the box. There $X_0\simeq T/\nu^2$, the frequency spacing is $2\pi T$, and the box edge is $\Omega=2\pi TN$, so
\begin{equation}
t_N\simeq 2\int_\Omega^\infty\frac{d\nu}{2\pi T}\frac{T}{\nu^2}=\frac1{\pi\Omega}=\frac{1}{2\pi^2TN}.
\end{equation}
Its full value follows by subtracting the box sum from $\sum_\nu X_0=\theta/(4u)+\beta(1-\theta^2)/8$. This total comes from $T\sum_\nu 1/y=\theta/(2u)$ and its derivative with respect to $u^2$.

The terms at $\nu'=\pm\nu$ never connect the inside of the symmetric box to the outside. The second term of (\ref{tail}), multiplied by $X_0'$, contributes $\sum_{\rm out}\nu'^{-4}\sim N^{-3}$. Hence, inside the box,
\begin{equation}
\lambda_N=\lambda-\sum_{\rm out}FX_0'=(1-wt_N)\lambda+O(N^{-3}).
\label{lamN}
\end{equation}
At large $\nu$, $\lambda\to a=1+w\chi_{\rm loc}$, by (\ref{dg}). Since $\chi_{{\rm loc},N}=\sum_{\rm in}X_0\lambda_N$ and $\chi_{\rm loc}=\sum X_0\lambda$,
\begin{equation}
\chi_{{\rm loc},N}=(1-wt_N)\big[\chi_{\rm loc}-t_N(1+w\chi_{\rm loc})\big]+O(N^{-3}).
\label{chiN}
\end{equation}

The remaining ingredient of (\ref{boxed}) is $M_N$. Let $D_N$ equal $D$ inside the box and zero outside. Then
\begin{equation}
M-M_N=(1-DF)^{-1}(D-D_N)(1-FD_N)^{-1},
\label{res}
\end{equation}
as multiplication by the two denominators shows. If the local part of $G_k$ equals $g$, the terms linear in $G_k-g\sim\nu^{-2}$ average out of $D$, which then falls as $\nu^{-4}$. Away from an instability the dressed legs stay bounded, and (\ref{res}) contributes $O(N^{-3})$. Inserting (\ref{lamN}) and (\ref{chiN}) in (\ref{boxed}), with $\lambda^TM\lambda=\chi_q-\chi_{\rm loc}$, the local susceptibility cancels:
\begin{equation}
\chi_{q,N}=(1-wt_N)^2\chi_q-t_N(1-wt_N)+O(N^{-3}).
\end{equation}
To first order in $t_N$ this is the error of the standard scheme,
\begin{equation}
\chi_{q,N}-\chi_q=-\frac{1+2w\chi_q}{2\pi^2TN}+O(N^{-2}),
\label{law}
\end{equation}
and solved for $\chi_q$ it is the correction
\begin{equation}
\chi_q=\frac{\chi_{q,N}}{(1-wt_N)^2}+\frac{t_N}{1-wt_N}+O(N^{-3}).
\label{corr}
\end{equation}

The ``1'' in (\ref{law}) is the lost bubble, and $2w\chi_q$ is the lost screening or enhancement at the two ends of the ladder. In the charge channel they oppose each other, and the leading error would vanish at $\chi_q=1/(2U)$. The atom never reaches this point, since $2U\chi_{\rm loc}=\beta U/(1+e^{\beta u})$ stays below $0.56$, so near the atomic limit the lost bubble wins. For large spin response the $1/N$ part of the relative error tends to $-w/(\pi^2TN)$; very close to an instability the $N^{-3}$ part, which grows faster with $\chi_q$ (next section), can overtake it at fixed $N$. In that regime a fixed relative accuracy requires a fixed $\Omega/w$, so $N$ must grow as $1/T$. The expansion also needs $\Omega\gg u$ and $|w|t_N\ll1$.

\section{Two repaired schemes}

If only the boxed vertex is available, use (\ref{corr}): it needs $t_N$, which costs one sum over the propagator. If $\chi_{\rm loc}$ and $\lambda$ can be obtained as complete field responses, use (\ref{dual}) and cut only the matrix $(1-DF)^{-1}D$. The error of the second scheme follows from (\ref{res}). The dressed leg $(1-FD)^{-1}\lambda=\lambda+FM\lambda$ tends at large $\nu$ to $1+w\chi_{\rm loc}+w\lambda^TM\lambda=1+w\chi_q$, so
\begin{equation}
\chi_q^{\rm dual}(N)-\chi_q\simeq-(1+w\chi_q)^2\sum_{\rm out}D .
\label{dualerr}
\end{equation}
For $|w|\chi_q\gg1$ this grows as $\chi_q^2$. Close to an instability the cut shifts the transition itself, and $N$ must be raised even in the repaired schemes.

\section{Worked example}

Take the square lattice with $U=8t$, $T=t$ and $Q=(\pi,\pi)$. As a model ladder around the atomic limit, set $G_k=g+g^2\epsilon_k$. Since $\langle\epsilon_k\rangle=0$, the local part is $g$, and
\begin{equation}
D=-Tg^4\langle\epsilon_k\epsilon_{k+Q}\rangle=4Tt^2\,\nu^4/y^4,
\end{equation}
because $\epsilon_{k+Q}=-\epsilon_k$ and $\langle\epsilon_k^2\rangle=4t^2$. This keeps the propagator only to first order in the hopping. The ladder also omits the feedback of hopping on the local problem and all non-ladder diagrams, so its converged value is a reference for the frequency cut, not the exact Hubbard susceptibility.

Its leading intersite term can be checked separately. In a two-site molecule the propagator between sites is $-tg^2$ to first order, and the intersite response is $-Tt^2\sum_\nu\lambda^2g^4$. Divided by the squared hopping this gives $-0.045615$ in the spin channel, against $-0.045614$ from exact diagonalisation at a hopping of $0.02$, with $U=8$ and $T=1$ in the same energy unit. The negative sign is antiferromagnetic. The omitted feedback enters at the same order: in the same molecule the on-site spin response changes by $-0.0178$ per squared hopping, so the exact order-$t^2$ rise of $\chi_Q$ on the square lattice is $4(0.0456-0.0178)=0.111$, against $0.182$ in the ladder.

For the spin channel $w=8t$, and the converged value is $\chi_Q=0.77113/t$, raised from $\chi_{\rm loc}=0.49101/t$ by exchange between neighbours. The largest eigenvalue of $DF$ is $0.349$, safely below the instability at 1. The coefficient in (\ref{law}) is
\begin{equation}
-\frac{1+2(8)(0.77113)}{2\pi^2}=-0.6757,
\end{equation}
against $-0.6751$ measured as $N$ times the error at $N=256$. At $N=16$ the tail is $t_N=0.0031619/t$, so $wt_N=0.025295$, and (\ref{corr}) gives
\begin{equation}
\chi_Q t\simeq\frac{0.729495}{(0.974705)^2}+\frac{0.0031619}{0.974705}=0.76785+0.00324=0.77109 .
\end{equation}
The errors, relative to the dual result at $N=800$, are:
\begin{center}
\begin{tabular}{rccc}
$N$ & standard & tail-corrected & dual\\
16 & $-4.2\times10^{-2}$ & $-3.3\times10^{-5}$ & $-2.1\times10^{-5}$\\
64 & $-1.1\times10^{-2}$ & $-5.2\times10^{-7}$ & $-3.4\times10^{-7}$
\end{tabular}
\end{center}
in units of $1/t$. By (\ref{law}), the standard scheme would need $N\approx0.676/(3.3\times10^{-5})\approx2\times10^4$ to match the tail-corrected result at $N=16$. Richardson extrapolation of the standard results reaches the same limit within $10^{-7}/t$, so the reference does not rest on the dual route alone.

The dual error can be predicted too. With $\sum_{\rm out}\nu^{-4}\simeq1/(3\pi T\Omega^3)$, equation (\ref{dualerr}) gives $-0.088/N^3$ in units of $1/t$, or $-3.4\times10^{-7}/t$ at $N=64$, as found.

The charge channel is the opposite case: $\chi_Q=0.01038/t$ is small and $w$ is negative. The lost bubble dominates, and the law gives $-0.0422/N$ against a measured $-0.0423/N$. The absolute error is smaller than for spin, but at $N=16$ it is $26\%$ of $\chi_Q$. Tail correction reduces it to about $0.01\%$.

\section{When the local matrix cannot be inverted}

The dual form has a second advantage. On a vector odd in frequency, with weight at $\pm\nu$, the $\bar F$ term of (\ref{X}) vanishes because it is even in each frequency. The charge eigenvalue is then
\begin{equation}
\frac{T}{y^2}\big[\nu^2-u^2(2+\theta)-u^2(1-\theta)\big]=\frac{T(\nu^2-3u^2)}{y^2}.
\end{equation}
On cooling it first vanishes when the lowest frequency $\pi T$ equals $\sqrt3u$, at $T^*=\sqrt3U/(2\pi)=2.205t$. There $\Gamma=X_0^{-1}-X^{-1}$ diverges. Its largest element rises from $9.7\times10^3t$ to $9.7\times10^5t$ as the relative distance from $T^*$ shrinks from $10^{-3}$ to $10^{-5}$.

Nothing physical diverges. On this vector $X=0$ means $F=-1/X_0$, so $F_Q=F/(1-DF)=-1/(X_0+D)$ is finite because the lattice bubble is nonzero. At $T^*$ the largest elements of $F$ and $F_Q$ are $31.5t$ and $30.3t$, and $F_Q$ passes smoothly through. The legs $\lambda_\nu$ and the bubbles are even in frequency, so the static response does not couple to this odd vector; the failure lies in the intermediate inversion. On further cooling, between $T=1.60t$ and $1.55t$, the charge matrix also becomes singular on a vector even in frequency. The parity argument does not apply there, but $F$ is again finite, so (\ref{dual}) still needs no inverse of $X$.

The matrix algebra of the dual form carries over to nonzero bosonic frequency with the corresponding bubbles. The tail formulas and their orders were derived and tested here for the static response of the half-filled atom; for an impurity with a bath, the order of convergence should be checked by varying $N$. The numerical output lists the errors for $N=8$ to $128$ in both channels.

\section*{Values computed for the example and the checks}
\begin{verbatim}
interaction U = 8.0 t, temperature T = 1.0 t
k average of eps_k eps_(k+Q), Q=(pi,pi) = -4.0000 t^2
largest deviation of closed-form X from time integrals = 3.3e-17 1/t
dimer charge response/hop^2: exact -0.000386, dual -0.000386 t^-3
dimer spin response/hop^2: exact -0.045614, dual -0.045615 t^-3
charge lam at nu = pi T, 3 pi T: -0.80972, 0.73497
charge F(pi T, 2510.1 t)/(w lam) = 1.0000190
spin lam at nu = pi T, 3 pi T: 9.67484, 5.45548
spin F(pi T, 2510.1 t)/(w lam) = 1.0000012
charge chi_loc = 0.00899310 1/t
charge chi_Q = 0.01037961, Richardson 0.01037961 1/t
charge N*error: law -0.042247, N=256 -0.042321 1/t
charge N=8: errors standard -5.553e-03, tail -9.440e-06, dual -2.722e-06 1/t
charge N=16: errors standard -2.712e-03, tail -1.330e-06, dual -3.484e-07 1/t
charge N=32: errors standard -1.338e-03, tail -1.757e-07, dual -4.381e-08 1/t
charge N=64: errors standard -6.647e-04, tail -2.256e-08, dual -5.482e-09 1/t
charge N=128: errors standard -3.312e-04, tail -2.855e-09, dual -6.831e-10 1/t
charge orders from N=64,128: standard 1.005, tail 2.982, dual 3.005
spin chi_loc = 0.49100690 1/t
spin chi_Q = 0.77112761, Richardson 0.77112766 1/t
spin N*error: law -0.675713, N=256 -0.675137 1/t
spin N=8: errors standard -8.197e-02, tail -2.654e-04, dual -1.686e-04 1/t
spin N=16: errors standard -4.163e-02, tail -3.334e-05, dual -2.137e-05 1/t
spin N=32: errors standard -2.097e-02, tail -4.164e-06, dual -2.680e-06 1/t
spin N=64: errors standard -1.052e-02, tail -5.198e-07, dual -3.352e-07 1/t
spin N=128: errors standard -5.270e-03, tail -6.477e-08, dual -4.176e-08 1/t
spin orders from N=64,128: standard 0.997, tail 3.004, dual 3.005
spin N=16: bubble tail t_N = 0.00316193 1/t, w t_N = 0.02529542
spin N=16: standard chi_Q = 0.72949542 1/t
spin N=16: dual, boxed sums = 0.72949542 1/t
spin N=16: tail-corrected = 0.77109427 1/t
spin N=16: dual, complete sums = 0.77110624 1/t
spin: largest eigenvalue of D F at Q = 0.349292
charge: max|Gamma| at T*(1+1e-03) = 9.7019e+03 t
charge: max|Gamma| at T*(1+1e-05) = 9.6739e+05 t
charge: divergence temperature T* = 2.205316 t
charge at T*: smallest/largest |eigenvalue| of X = 6.0e-16
charge at T*: max|F| = 31.4622 t, max|F_Q| = 30.2500 t
charge: relative change of F_Q across T*(1 -+ 1e-5) = 3.1e-05
charge at T*: dual chi_Q (N=16) = 0.03208375 1/t
\end{verbatim}
